**Hole density and the magnesium ledger in Mg-doped GaN**

The program tests the balance \(p(p+N_D)=K(N_A-N_D-p)\), where \(p\) is the hole density, \(N_D\) the fixed donor charge, \(N_A\) the Mg not bound to hydrogen, and \(K=(N_v/g)e^{-E_A/kT}\). Here \(N_v\) is the effective valence-band density, \(g\) the number of neutral-acceptor states and \(E_A\) the acceptor depth. For seven combinations of acceptors and donors, it asserts that the formula agrees with a sum over all hole numbers in a finite crystal within 0.2%, and with a full Fermi-Dirac neutrality solution within 0.5%. It also asserts two limiting laws (\(K\ll N_A\) without donors, and \(N_D\) much larger than \(p\) and \(K\)), the temperature slope, the hydrogen-binding law and the mean inverse distance to the nearest ion. With rough typical parameters and \(3\times10^{19}\ \text{cm}^{-3}\) of Mg, the output gives \(p=1.21\times10^{17}\ \text{cm}^{-3}\) after the anneal and \(1.00\times10^{15}\ \text{cm}^{-3}\) before it. A nearest-ion estimate of the lowered acceptor depth raises the annealed value to \(4.0\times10^{17}\ \text{cm}^{-3}\), if 0.20 eV is taken as the depth at low doping.

## Program and output

```python
"""
Result under test: holes in Mg-doped GaN obey
    p (p + N_D) = K (N_A - N_D - p),   K = (N_v / g) exp(-E_A / kT),
with N_A = N_Mg - N_MgH, so that N_Mg = N_MgH + N_A0 + N_D + p.
p: free holes; N_Mg: chemical Mg; N_MgH: Mg bound to hydrogen (neutral);
N_A0: neutral acceptors; N_D: ionized donors; N_v: effective valence density;
g: states of a neutral acceptor; E_A: acceptor depth above the valence edge.
Densities are in cm^-3, energies in eV, temperatures in K.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, gamma

k_ev = const.k / const.e
T_room, T_hot, T_anneal = 300.0, 425.0, 1000.0
mg, donors = 3.0e19, 1.0e18
h_annealed, h_grown = 2.0e18, 2.88e19
depth, g_acc, mass_h = 0.20, 4.0, 1.5
gap, mass_e, donor_depth = 3.4, 0.2, 0.03
eps_r, mobility = 9.5, 10.0
bind_h, sites_h = 0.7, 4.4e22


def band_density(T, mass):
    """Effective density of states of a parabolic band."""
    return 2 * (2 * np.pi * mass * const.m_e * const.k * T
                / const.h**2)**1.5 * 1e-6


def mass_action(T=T_room, e_a=depth, g=g_acc, mass=mass_h):
    return band_density(T, mass) / g * np.exp(-e_a / (k_ev * T))


def holes(n_acc, n_don, K):
    """Positive root of the quadratic neutrality balance."""
    net, b = n_acc - n_don, n_don + K
    return 2 * K * net / (b + np.sqrt(b * b + 4 * K * net))


u_grid = np.linspace(0.0, 9.0, 901)


def carriers(eta, T, mass):
    """Integral of density of states times Fermi function; E = kT u^2."""
    dos = (2 * mass * const.m_e / const.hbar**2)**1.5 / (2 * np.pi**2)
    f = 2 * u_grid**2 / (1 + np.exp(u_grid**2 - eta))
    step = u_grid[1] - u_grid[0]
    integral = step * (f.sum() - 0.5 * (f[0] + f[-1]))
    return dos * (const.k * T)**1.5 * integral * 1e-6


def full_balance(n_acc, n_don, T=T_room):
    """Neutrality with both bands, acceptor and donor occupation."""
    kt = k_ev * T

    def parts(ef):
        p = carriers(-ef / kt, T, mass_h)
        n = carriers((ef - gap) / kt, T, mass_e)
        a_minus = n_acc / (1 + g_acc * np.exp((depth - ef) / kt))
        d_plus = n_don / (1 + 2 * np.exp((ef - gap + donor_depth) / kt))
        return p, n, a_minus, d_plus

    def charge(ef):
        p, n, a_minus, d_plus = parts(ef)
        return p + d_plus - n - a_minus

    ef = brentq(charge, -0.1, gap + 0.1, xtol=1e-14, rtol=1e-13)
    return parts(ef) + (ef,)


def canonical_holes(n_acc, n_don, volume):
    """Mean free-hole density from a sum over all hole numbers."""
    a, d = round(n_acc * volume), round(n_don * volume)
    free = np.arange(0, a - d + 1, dtype=float)
    bound = a - d - free
    log_w = (free * np.log(band_density(T_room, mass_h) * volume)
             - gammaln(free + 1) + gammaln(a + 1) - gammaln(bound + 1)
             - gammaln(a - bound + 1)
             + bound * (np.log(g_acc) + depth / (k_ev * T_room)))
    w = np.exp(log_w - log_w.max())
    return (w * free).sum() / w.sum() / volume


K = mass_action()
acc_ann, acc_grown = mg - h_annealed, mg - h_grown
p_ion = holes(mg, 0.0, K)
p_don = holes(mg, donors, K)
p_hyd = holes(acc_ann, 0.0, K)
p_ann = holes(acc_ann, donors, K)
p_grown_nodon = holes(acc_grown, 0.0, K)
p_grown = holes(acc_grown, donors, K)
p_hplus = holes(mg, donors + h_annealed, K)

# Quadratic balance against microscopic counting and full Fermi statistics.
cases = [(mg, 0.0), (mg, donors), (acc_ann, 0.0), (acc_ann, donors),
         (acc_grown, 0.0), (acc_grown, donors), (mg, donors + h_annealed)]
for a, d in cases:
    predicted = holes(a, d, K)
    # finite-crystal fluctuations limit the agreement
    assert abs(canonical_holes(a, d, 1e-14) / predicted - 1) < 2e-3
    # the quadratic uses Boltzmann statistics for holes
    assert abs(full_balance(a, d)[0] / predicted - 1) < 5e-3

# Each Mg atom is counted once, with the neutral part taken from occupation.
full_ann = full_balance(acc_ann, donors)
full_grown = full_balance(acc_grown, donors)
for hyd, res in ((h_annealed, full_ann), (h_grown, full_grown)):
    a = mg - hyd
    x = g_acc * np.exp((depth - res[4]) / (k_ev * T_room))
    neutral = a * x / (1 + x)
    assert abs((hyd + neutral + donors + res[0]) / mg - 1) < 1e-6

# Donors raise the ionized acceptor density but lower the hole density.
full_nodon = full_balance(acc_ann, 0.0)
assert full_ann[2] > full_nodon[2] and full_ann[0] < full_nodon[0]
# A free proton costs more holes than a hydrogen bound to Mg.
assert full_balance(mg, donors + h_annealed)[0] < full_ann[0]
# Too much bound hydrogen ends p-type behaviour.
converted = full_balance(5.0e17, donors)
assert converted[1] > converted[0]

# Limiting laws against the full balance.
assert abs(np.sqrt(K * mg) / full_balance(mg, 0.0)[0] - 1) < 0.02
strong = 1.0e19
assert abs(K * (acc_ann - strong) / strong
           / full_balance(acc_ann, strong)[0] - 1) < 0.01

# Slope of ln p against -1/kT; K carries both the exponential and T^(3/2).
slope_of_K = depth + 1.5 * k_ev * T_room


def slope_formula(a, d):
    p = holes(a, d, K)
    return slope_of_K * (p + d) / (2 * p + d + K)


def slope_numeric(a, d):
    t1, t2 = T_room - 1, T_room + 1
    y1 = np.log(full_balance(a, d, t1)[0])
    y2 = np.log(full_balance(a, d, t2)[0])
    return -(y2 - y1) / (1 / (k_ev * t2) - 1 / (k_ev * t1))


for a, d in ((acc_ann, donors), (acc_ann, 0.0)):
    assert abs(slope_numeric(a, d) / slope_formula(a, d) - 1) < 0.01


# Hydrogen binding: all unbound Mg taken as ionized in this estimate.
def dissociation(T):
    return sites_h * np.exp(-bind_h / (k_ev * T))


def free_hydrogen(n_mg, n_h, kd):
    b = n_mg - n_h + kd
    return 2 * kd * n_h / (b + np.sqrt(b * b + 4 * kd * n_h))


vol = 1e-16
n_m, n_h, n_s = (round(v * vol) for v in (mg, h_grown, sites_h))
y = np.arange(0, n_h + 1, dtype=float)
x = n_h - y
log_w = (-gammaln(x + 1) - gammaln(n_m - x + 1) - gammaln(y + 1)
         - gammaln(n_s - y + 1) + x * bind_h / (k_ev * T_anneal))
w = np.exp(log_w - log_w.max())
free_count = (w * y).sum() / w.sum() / vol
free_anneal = free_hydrogen(mg, h_grown, dissociation(T_anneal))
assert abs(free_count / free_anneal - 1) < 3e-3
free_room = dissociation(T_room) * h_annealed / (p_ann + donors)


# Coulomb lowering from the mean inverse distance to the nearest ion.
def inverse_distance(n):
    return gamma(2 / 3) * (4 * np.pi * n / 3)**(1 / 3)


direct = quad(lambda r: 4 * np.pi * r * np.exp(-4 * np.pi * r**3 / 3),
              0, 6)[0]
assert abs(direct / inverse_distance(1.0) - 1) < 1e-7
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 100


def lowering(n):
    return coulomb * inverse_distance(n)


def lowered_residual(log_p):
    p = np.exp(log_p)
    k_low = mass_action(e_a=depth - lowering(p + donors))
    return np.log(holes(acc_ann, donors, k_low)) - log_p


p_low = np.exp(brentq(lowered_residual, np.log(1e15), np.log(1e19)))
radius_cm = const.hbar / np.sqrt(2 * mass_h * const.m_e
                                 * depth * const.e) * 100
overlap = acc_ann**(1 / 3) * radius_cm
ef_bent = full_ann[4] + 0.5
weight_bent = g_acc * np.exp((depth - ef_bent) / (k_ev * T_room))
neutral_bent = weight_bent / (1 + weight_bent)
assert neutral_bent < 1e-3
p_hot = holes(acc_ann, donors, mass_action(T=T_hot))
assert abs(full_balance(acc_ann, donors, T_hot)[0] / p_hot - 1) < 0.01


def show(label, value, unit="cm^-3", fmt=".3e"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Mg, chemical", mg)
show("donors", donors)
show("bound H, annealed", h_annealed)
show("bound H, as grown", h_grown)
show("acceptor depth", depth, "eV", ".3f")
show("neutral acceptor states g", g_acc, "(none)", ".0f")
show("hole mass", mass_h, "m_e", ".2f")
show("temperature", T_room, "K", ".0f")
show("kT", k_ev * T_room, "eV", ".5f")
show("N_v", band_density(T_room, mass_h))
show("K", K)
show("p, ionization only", p_ion)
show("p, ionization + donors", p_don)
show("p, ionization + annealed H", p_hyd)
show("p, annealed, all causes", p_ann)
show("p, as-grown H, no donors", p_grown_nodon)
show("p, as grown, all causes", p_grown)
show("p, annealed H as free H+ donors", p_hplus)
show("p annealed, canonical sum", canonical_holes(acc_ann, donors, 1e-14))
show("p annealed, full Fermi balance", full_ann[0])
show("neutral Mg, annealed", acc_ann - donors - p_ann)
show("neutral Mg, as grown", acc_grown - donors - p_grown)
show("p/N_Mg, annealed", 100 * p_ann / mg, "%", ".3f")
show("p/N_A, annealed", 100 * p_ann / acc_ann, "%", ".3f")
show("ionized part of N_A, annealed",
     100 * (p_ann + donors) / acc_ann, "%", ".2f")
show("ionized part of N_A, no donors", 100 * p_hyd / acc_ann, "%", ".2f")
show("Fermi level above valence edge", full_ann[4], "eV", ".4f")
show("E_A + 3kT/2", slope_of_K, "eV", ".4f")
show("slope of ln p, annealed", slope_formula(acc_ann, donors), "eV", ".4f")
show("slope of ln p, no donors", slope_formula(acc_ann, 0.0), "eV", ".4f")
show("mobility, rough", mobility, "cm2/Vs", ".0f")
show("resistivity, annealed", 1 / (const.e * p_ann * mobility),
     "ohm cm", ".2f")
show("resistivity if p were N_Mg", 1 / (const.e * mg * mobility),
     "ohm cm", ".4f")
show("H binding energy, rough", bind_h, "eV", ".2f")
show("H site density, rough", sites_h)
show("free H+ at 300 K, annealed", free_room)
show("H unbound at 1000 K, closed sample",
     100 * free_anneal / h_grown, "%", ".1f")
show("relative permittivity, rough", eps_r, "(none)", ".1f")
show("Coulomb lowering, self-consistent", lowering(p_low + donors),
     "eV", ".4f")
show("p with Coulomb lowering", p_low)
show("Fermi-statistics change of p", 100 * (full_ann[0] / p_ann - 1),
     "%", ".3f")
show("p with g = 2", holes(acc_ann, donors, mass_action(g=2.0)))
show("p with hole mass 1.0", holes(acc_ann, donors, mass_action(mass=1.0)))
show("p with hole mass 2.0", holes(acc_ann, donors, mass_action(mass=2.0)))
show("p with depth 0.18 eV", holes(acc_ann, donors, mass_action(e_a=0.18)))
show("p with depth 0.22 eV", holes(acc_ann, donors, mass_action(e_a=0.22)))
show("acceptor radius", radius_cm * 1e7, "nm", ".3f")
show("overlap N_A^(1/3) x radius", overlap, "(none)", ".3f")
show("electron density, annealed", full_ann[1])
show("p at 425 K, annealed", p_hot)
show("neutral part of N_A, bands bent by 0.5 eV", 100 * neutral_bent,
     "%", ".2e")
show("depleted-layer charge N_A - N_D", acc_ann - donors)
print("tests ok")
```

Running it gives:

```
Mg, chemical: 3.000e+19 cm^-3
donors: 1.000e+18 cm^-3
bound H, annealed: 2.000e+18 cm^-3
bound H, as grown: 2.880e+19 cm^-3
acceptor depth: 0.200 eV
neutral acceptor states g: 4 (none)
hole mass: 1.50 m_e
temperature: 300 K
kT: 0.02585 eV
N_v: 4.610e+19 cm^-3
K: 5.033e+15 cm^-3
p, ionization only: 3.861e+17 cm^-3
p, ionization + donors: 1.287e+17 cm^-3
p, ionization + annealed H: 3.729e+17 cm^-3
p, annealed, all causes: 1.207e+17 cm^-3
p, as-grown H, no donors: 7.524e+16 cm^-3
p, as grown, all causes: 1.000e+15 cm^-3
p, annealed H as free H+ donors: 4.456e+16 cm^-3
p annealed, canonical sum: 1.207e+17 cm^-3
p annealed, full Fermi balance: 1.206e+17 cm^-3
neutral Mg, annealed: 2.688e+19 cm^-3
neutral Mg, as grown: 1.990e+17 cm^-3
p/N_Mg, annealed: 0.402 %
p/N_A, annealed: 0.431 %
ionized part of N_A, annealed: 4.00 %
ionized part of N_A, no donors: 1.33 %
Fermi level above valence edge: 0.1537 eV
E_A + 3kT/2: 0.2388 eV
slope of ln p, annealed: 0.2147 eV
slope of ln p, no donors: 0.1186 eV
mobility, rough: 10 cm2/Vs
resistivity, annealed: 5.17 ohm cm
resistivity if p were N_Mg: 0.0208 ohm cm
H binding energy, rough: 0.70 eV
H site density, rough: 4.400e+22 cm^-3
free H+ at 300 K, annealed: 1.366e+11 cm^-3
H unbound at 1000 K, closed sample: 47.0 %
relative permittivity, rough: 9.5 (none)
Coulomb lowering, self-consistent: 0.0370 eV
p with Coulomb lowering: 4.002e+17 cm^-3
Fermi-statistics change of p: -0.083 %
p with g = 2: 2.208e+17 cm^-3
p with hole mass 1.0: 6.901e+16 cm^-3
p with hole mass 2.0: 1.766e+17 cm^-3
p with depth 0.18 eV: 2.362e+17 cm^-3
p with depth 0.22 eV: 5.906e+16 cm^-3
acceptor radius: 0.356 nm
overlap N_A^(1/3) x radius: 0.108 (none)
electron density, annealed: 6.540e-37 cm^-3
p at 425 K, annealed: 1.047e+18 cm^-3
neutral part of N_A, bands bent by 0.5 eV: 9.56e-06 %
depleted-layer charge N_A - N_D: 2.700e+19 cm^-3
tests ok
```
